# Cycle affinity and the limit on damped oscillation

## 1. Premises and conventions

- Species $1,\dots,n$ with $n\ge 3$ sit on a ring. Indices are cyclic: $n+1$ means $1$, and $0$ means $n$.
- Every step is first order with a constant rate coefficient. The system is closed, so the mole fractions $x_i$ sum to 1.
- $a_i>0$ is the coefficient of $i\to i+1$, and $b_i>0$ that of $i+1\to i$. Each is the total over all channels, thermal and photochemical.
- The cycle affinity is the dimensionless quantity
$$A=\ln\frac{a_1a_2\cdots a_n}{b_1b_2\cdots b_n}.$$
- The ring is numbered in the direction that makes $A\ge 0$.
- The Wegscheider condition is $A=0$.

The rate equations are
$$\dot x_i=a_{i-1}x_{i-1}+b_i x_{i+1}-(a_i+b_{i-1})x_i ,\qquad \dot x=Kx .$$

A mode $e^{\lambda t}$ with $\lambda\neq0$ decays at the rate $|\mathrm{Re}\,\lambda|$ and turns at the angular frequency $|\mathrm{Im}\,\lambda|$. The measure of oscillation is
$$\rho=\left|\frac{\mathrm{Im}\,\lambda}{\mathrm{Re}\,\lambda}\right| .$$
One period lasts $2\pi/|\mathrm{Im}\,\lambda|$. Over it the amplitude of an oscillating mode shrinks by the factor $e^{-2\pi/\rho}$.

**Aim.** Find the largest $\rho$ of the uniform $n$-ring. Then show that for $n=3$ the same expression bounds every triangle, uniform or not. The second part is needed when light drives one step alone.

## 2. The uniform ring

Set $a_i=k_+$ and $b_i=k_-$ for all $i$, so that $A=n\ln(k_+/k_-)$ and $k_+\ge k_-$.

**Eigenvalues.** Insert $x_j=e^{i\theta j}e^{Lt}$. Closure of the ring requires $e^{i\theta n}=1$, hence $\theta=2\pi m/n$ with $m=0,\dots,n-1$. The rate equation gives
$$L_m=k_+e^{-i\theta}+k_-e^{i\theta}-(k_++k_-).$$
Split the exponentials into cosine and sine:
$$L_m=-(k_++k_-)\left(1-\cos\frac{2\pi m}{n}\right)-i(k_+-k_-)\sin\frac{2\pi m}{n}.$$
The $n$ Fourier vectors are mutually orthogonal, hence independent, so the list of eigenvalues is complete. The value $L_0=0$ belongs to the stationary state.

**Ratio.** For $m\neq0$ the half-angle formulas give
$$\frac{\sin\theta}{1-\cos\theta}=\frac{2\sin(\theta/2)\cos(\theta/2)}{2\sin^2(\theta/2)}=\cot\frac{\theta}{2},$$
and therefore
$$\rho_m=\frac{k_+-k_-}{k_++k_-}\left|\cot\frac{\pi m}{n}\right| .$$

**Affinity.** Divide numerator and denominator of the first factor by $\sqrt{k_+k_-}$ and use $k_+/k_-=e^{A/n}$:
$$\frac{k_+-k_-}{k_++k_-}=\frac{e^{A/2n}-e^{-A/2n}}{e^{A/2n}+e^{-A/2n}}=\tanh\frac{A}{2n}.$$

**Largest mode.** The cotangent decreases on $(0,\pi)$ and is odd about $\pi/2$. Over $m=1,\dots,n-1$ its modulus is therefore largest at the two ends, $m=1$ and $m=n-1$. Hence
$$\boxed{\;\max_{m\ne0}\rho_m=\cot\frac{\pi}{n}\,\tanh\frac{A}{2n}\;}$$

**Limits.**

- $A=0$: the ratio vanishes and all eigenvalues are real.
- $k_-\to0$ at fixed $k_+$: $A\to\infty$, the hyperbolic tangent tends to 1, and the ratio tends to $\cot(\pi/n)$.
- Irreversible triangle: $\cot(\pi/3)=1/\sqrt3=$ 0.577.

## 3. Any triangle: two identities

Now $n=3$, with six arbitrary positive coefficients.

**Stationary state.** Every species can be reached from every other, so by the Perron–Frobenius theorem there is a unique stationary distribution with all $p_i>0$. Define the one-way fluxes
$$f_i=a_ip_i,\qquad g_i=b_ip_{i+1}.$$
Stationarity of each species makes the net flux $J=f_i-g_i$ the same on all three edges.

**Edge forces.** Let $F_i=\ln(f_i/g_i)$. The $p_i$ cancel around the cycle:
$$F_1+F_2+F_3=\ln\frac{a_1a_2a_3}{b_1b_2b_3}=A .$$
Each $F_i$ has the sign of $J$. So $A>0$ implies $J>0$ and all $F_i>0$, while $A=0$ implies $J=0$.

**Eigenvector.** $K$ and $K^{T}$ have the same eigenvalues. Take $K^Tu=\lambda u$ with $\lambda\ne0$:
$$a_i(u_{i+1}-u_i)+b_{i-1}(u_{i-1}-u_i)=\lambda u_i .$$
Multiply by $p_iu_i^*$, sum over $i$, and shift the index in the second sum. With $N=\sum_i p_i|u_i|^2>0$,
$$\lambda N=\sum_i\left[f_i\,u_i^*(u_{i+1}-u_i)+g_i\,u_{i+1}^*(u_i-u_{i+1})\right].$$

**Real part.** Let $\ell_i=|u_{i+1}-u_i|$. Expanding $|u_{i+1}|^2=|u_i+(u_{i+1}-u_i)|^2$ gives
$$\mathrm{Re}\,u_i^*(u_{i+1}-u_i)=\tfrac12\left(|u_{i+1}|^2-|u_i|^2-\ell_i^2\right).$$
The term with $g_i$ follows by exchanging $i$ and $i+1$. Together,
$$N\,\mathrm{Re}\,\lambda=\tfrac12J\sum_i\left(|u_{i+1}|^2-|u_i|^2\right)-\tfrac12\sum_i(f_i+g_i)\ell_i^2 .$$
The first sum telescopes to zero around the ring:
$$N\,\mathrm{Re}\,\lambda=-\tfrac12\sum_i(f_i+g_i)\ell_i^2 .$$
This is negative. Otherwise all $\ell_i=0$, $u$ is constant, and the eigenvector equation gives $\lambda=0$, against the premise.

**Imaginary part.** The terms $|u_i|^2$ are real, and $\mathrm{Im}\,u_{i+1}^*u_i=-\mathrm{Im}\,u_i^*u_{i+1}$. So
$$N\,\mathrm{Im}\,\lambda=J\sum_i\mathrm{Im}(u_i^*u_{i+1})=2J\mathcal S .$$
Here $\mathcal S$ is the signed area of the triangle with corners $u_1,u_2,u_3$ in the complex plane, by the shoelace formula.

**Ratio.**
$$\rho=\frac{4J|\mathcal S|}{\sum_i(f_i+g_i)\ell_i^2}.$$
For $A=0$ we have $J=0$, so $\rho=0$: the Wegscheider condition excludes damped oscillation in every triangle.

## 4. Any triangle: the bound

Take $A>0$, and put $t_i=\tanh(F_i/2)>0$.

**Step 1: fluxes to forces.** From $f_i/g_i=e^{F_i}$,
$$\frac{f_i-g_i}{f_i+g_i}=t_i\quad\Rightarrow\quad f_i+g_i=\frac{J}{t_i},\qquad \rho=\frac{4|\mathcal S|}{\sum_i\ell_i^2/t_i}.$$

**Step 2: Cauchy–Schwarz.** Write $\ell_i=(\ell_i/\sqrt{t_i})\sqrt{t_i}$ and let $\ell=\ell_1+\ell_2+\ell_3$. Then
$$\ell^2\le\left(\sum_i\frac{\ell_i^2}{t_i}\right)\left(\sum_it_i\right).$$

**Step 3: Jensen.** For $x\ge0$ the second derivative of $\tanh x$ is $-2\tanh x\,\mathrm{sech}^2x\le0$, so the function is concave there. All $F_i$ are positive and sum to $A$, hence
$$\sum_it_i\le3\tanh\frac{A}{6}.$$

**Step 4: area against perimeter.** With $s=\ell/2$, Heron's formula and the inequality of arithmetic and geometric means give
$$\mathcal S^2=s(s-\ell_1)(s-\ell_2)(s-\ell_3)\le s\left(\frac{s}{3}\right)^3 .$$
The three brackets are nonnegative by the triangle inequality, and they sum to $s$. So
$$|\mathcal S|\le\frac{s^2}{3\sqrt3}=\frac{\ell^2}{12\sqrt3}.$$

**Step 5: combine.** Steps 2 and 3 give $\sum_i\ell_i^2/t_i\ge\ell^2/[3\tanh(A/6)]$. Insert this and step 4 into step 1:
$$\rho\le4\cdot\frac{\ell^2}{12\sqrt3}\cdot\frac{3\tanh(A/6)}{\ell^2},$$
$$\boxed{\;\rho\le\frac{1}{\sqrt3}\tanh\frac{A}{6}\;}$$

The right-hand side is the uniform-ring result at $n=3$. The uniform triangle therefore attains the bound.

**Consequences.**

- Since $\tanh(A/6)<1$ at finite $A$, $\rho<1/\sqrt3$. The amplitude left after one period is below $e^{-2\pi\sqrt3}=$ 1.88 × 10⁻⁵ of its initial value.
- Inverting the increasing function $\tanh$, a given $\rho$ requires $A\ge6\,\mathrm{artanh}(\sqrt3\,\rho)$.

## 5. One photodriven step

**Model.** Three isomers interconvert thermally. Steady, uniform illumination adds a constant first-order coefficient $\varphi$ to $1\to2$ and to no other step:
$$a_1=a_1^{0}+\varphi .$$
The thermal coefficients obey the Wegscheider condition, which fixes
$$a_1^{0}=\frac{b_1b_2b_3}{a_2a_3}.$$
Insert both into the definition of $A$:
$$A=\ln\frac{a_1}{a_1^0}=\ln\left(1+\frac{\varphi}{a_1^0}\right).$$

**Eigenvalues.** Let the total exit coefficients be
$$r_1=a_1+b_3,\qquad r_2=a_2+b_1,\qquad r_3=a_3+b_2 .$$
The columns of $K$ sum to zero, so $\det K=0$ and one eigenvalue is zero. The other two satisfy
$$\lambda^2+\sigma\lambda+D=0,$$
where $\sigma=r_1+r_2+r_3$ is minus the trace of $K$. The coefficient $D$ is the sum of the principal $2\times2$ minors:
$$D=r_1r_2+r_2r_3+r_3r_1-a_1b_1-a_2b_2-a_3b_3 .$$
The pair is complex when $4D>\sigma^2$. Then
$$\mathrm{Re}\,\lambda=-\frac{\sigma}{2},\qquad |\mathrm{Im}\,\lambda|=\frac12\sqrt{4D-\sigma^2},\qquad \rho=\sqrt{\frac{4D}{\sigma^2}-1}.$$

**Case 1: affinity without oscillation.** Let all six thermal coefficients equal $k$. Then $\sigma=6k+\varphi$ and $D=9k^2+3k\varphi$, so
$$\sigma^2-4D=\varphi^2 .$$
The eigenvalues $-3k$ and $-(3k+\varphi)$ are real at every $\varphi$, although $A=\ln(1+\varphi/k)$ grows without limit. A positive affinity is necessary for damped oscillation, but not sufficient.

**Case 2: bound attained.** Let $a_2=a_3=k_+$ and $b_1=b_2=b_3=k_-$ with $k_+>k_-$. Then $a_1^0=k_-^3/k_+^2$. The choice $\varphi=k_+-a_1^0>0$ makes $a_1=k_+$, and the illuminated triangle is uniform. A single photodriven step can thus reach the bound at any $A>0$.

## 6. Numerical illustration

All coefficients below are assumed parameters of a model triangle.

| Coefficient | Step | Value / s$^{-1}$ |
|---|---|---|
| $a_2$ | $2\to3$ | 2.0 |
| $a_3$ | $3\to1$ | 1.5 |
| $b_1$ | $2\to1$ | 0.2 |
| $b_2$ | $3\to2$ | 0.1 |
| $b_3$ | $1\to3$ | 0.1 |
| $\varphi$ | $1\to2$, light | 1.6 |

**Dark.** The Wegscheider condition gives $a_1^0=$ 6.67 × 10⁻⁴ s$^{-1}$. With $\varphi=0$ the two relaxation rates $|\lambda|$ are 1.45 s$^{-1}$ and 2.45 s$^{-1}$. Both eigenvalues are real, as $A=0$ demands.

**Illuminated.**

1. Driven coefficient: $a_1=$ 1.601 s$^{-1}$.
2. Affinity: $A=$ 7.78.
3. Quadratic: $\sigma=$ 5.501 s$^{-1}$ and $D=$ 9.312 s$^{-2}$, with $4D>\sigma^2$.
4. Decay rate: $|\mathrm{Re}\,\lambda|=$ 2.75 s$^{-1}$.
5. Angular frequency: $|\mathrm{Im}\,\lambda|=$ 1.32 s$^{-1}$, a period of 4.75 s.
6. Ratio: $\rho=$ 0.481.
7. Bound: $\tanh(A/6)/\sqrt3=$ 0.497.

The model triangle reaches the fraction 0.967 of its bound. Read backwards, its $\rho$ requires an affinity of at least 7.18, and the light supplies 7.78. After one period the oscillating amplitude has fallen to 2.11 × 10⁻⁶ of its initial value.